**Random occupation of a fixed network: test of \(S_{cc}(\mathbf q)=c(1-c)\)**

The program tests that the ensemble-averaged Bhatia-Thornton concentration structure factor equals \(c(1-c)\) when each site of a fixed network holds species A with the same probability \(c\), independently of the others. Here \(S_{cc}\) is the mean squared modulus of \(\sum_j(x_j-c)e^{-i\mathbf q\cdot\mathbf r_j}\) divided by the number of sites \(N\), with \(x_j=1\) for A and 0 for B. Enumerating all occupations of a 10-site cluster reproduces the value to \(3\times10^{-16}\). Further assertions on small clusters cover the scatter of one configuration, the sample's own concentration, fixed composition, unequal site probabilities, weak interactions, the size effect and species-dependent vibration. For a 480-site periodic network with \(c=0.6\), random occupation gives 0.238 in three wavevector bands, within 1.4 standard errors of 0.24, while the network structure factor, averaged over the wavevectors sampled in each band, ranges from 0.30 to 1.95. Assumed pair energies of ±10 meV at 600 K change the small-wavevector value to 0.187 and 0.334. These energies and the other perturbation strengths are assumed scales, not data for a particular film.

## Numerical verification

```python
"""Result under test: if every site of a fixed network is occupied by species A
with the same probability c, independently of the others, then
    S_cc(q) = (1/N) < |sum_j (x_j - c) exp(-i q.r_j)|^2 > = c(1-c)  for every q.
x_j = 1 for A and 0 for B; r_j = site position; N = number of sites;
S(q) = |sum_j exp(-i q.r_j)|^2 / N is the structure factor of the bare network;
s = c(1-c).  Corrections that appear when an assumption fails are tested too.
Small clusters are averaged exactly by enumerating every occupation."""
import itertools
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
c = 0.6
s = c * (1 - c)


def intensity(delta, phases):
    """|sum_j delta_j exp(-iq.r_j)|^2/N; rows: configurations, columns: q."""
    return np.abs(delta @ phases) ** 2 / phases.shape[0]


def heat_bath(neighbours, beta_w, replicas, sweeps):
    """Sample exp(-beta_w sum_pairs delta_i delta_j) times the random weight."""
    n = len(neighbours)
    delta = (rng.random((n, replicas)) < c) - c
    for _ in range(sweeps):
        for j in range(n):
            field = delta[neighbours[j]].sum(axis=0)
            prob = c / (c + (1 - c) * np.exp(beta_w * field))
            delta[j] = (rng.random(replicas) < prob) - c
    return delta


# ---------- exact enumeration on a small disordered cluster ----------
n = 10
sites = rng.random((n, 3))
qs = np.vstack([np.zeros(3), rng.normal(size=(12, 3)) * 8])
ph = np.exp(-1j * sites @ qs.T)
rho = ph.sum(axis=0)
S_net = np.abs(rho) ** 2 / n
occ = np.array(list(itertools.product((0.0, 1.0), repeat=n)))
weight = np.prod(np.where(occ == 1, c, 1 - c), axis=1)
dev = occ - c
inten = intensity(dev, ph)
exact_scc = weight @ inten
max_error = np.max(np.abs(exact_scc - s))
assert max_error < 1e-12
cross = weight @ ((dev @ ph) * rho.conj()) / n
assert np.max(np.abs(cross)) < 1e-12

# scatter of a single configuration
S_double = np.abs((ph ** 2).sum(axis=0)) ** 2 / n
variance = weight @ inten ** 2 - exact_scc ** 2
assert np.allclose(variance, s**2 * (1 + S_double / n) + s * (1 - 6*s) / n,
                   atol=1e-12)

# deviations taken from the sample's own concentration
own = weight @ intensity(occ - occ.mean(axis=1, keepdims=True), ph)
assert np.allclose(own, s * (1 - S_net / n), atol=1e-12)

# number of A atoms held fixed
fixed = occ[occ.sum(axis=1) == 3]
s_fixed = 0.3 * 0.7
fixed_scc = intensity(fixed - 0.3, ph).mean(axis=0)
assert np.allclose(fixed_scc, s_fixed * n / (n - 1) * (1 - S_net / n),
                   atol=1e-12)

# crystal at a Bragg vector: the two conventions differ completely
cube = np.array(list(itertools.product((0.0, 1.0), repeat=3)))
ph_cube = np.exp(-1j * cube @ np.array([[2 * np.pi, 0, 0]]).T)
occ8 = np.array(list(itertools.product((0.0, 1.0), repeat=8)))
w8 = np.prod(np.where(occ8 == 1, c, 1 - c), axis=1)
bragg_ensemble = (w8 @ intensity(occ8 - c, ph_cube))[0]
bragg_own = (w8 @ intensity(occ8 - occ8.mean(axis=1, keepdims=True),
                            ph_cube))[0]
assert abs(bragg_ensemble - s) < 1e-12 and abs(bragg_own) < 1e-12

# unequal site probabilities
p_site = rng.uniform(0.2, 0.9, n)
w_site = np.prod(np.where(occ == 1, p_site, 1 - p_site), axis=1)
p_mean = p_site.mean()
formula = (np.mean(p_site * (1 - p_site))
           + np.abs((p_site - p_mean) @ ph) ** 2 / n)
assert np.allclose(w_site @ intensity(occ - p_mean, ph), formula, atol=1e-12)

# neighbour interaction: first-order change
sep = sites[:, None] - sites[None]
dist = np.linalg.norm(sep, axis=2)
bond = ((dist < 0.6) & (dist > 0)).astype(float)
pair_sum = 0.5 * np.einsum('ci,ij,cj->c', dev, bond, dev, optimize=True)


def interacting_scc(beta_w):
    boltz = weight * np.exp(-beta_w * pair_sum)
    return boltz @ inten / boltz.sum()


h = 1e-4
slope = (interacting_scc(h) - interacting_scc(-h)) / (2 * h)
g_small = np.sum(ph.conj() * (bond @ ph), axis=0).real / n
assert np.allclose(slope, -s**2 * g_small, atol=1e-6)

# heat-bath sampler against enumeration
small_neigh = [np.flatnonzero(row) for row in bond]
sampled = intensity(heat_bath(small_neigh, 0.8, 20000, 30).T, ph)
sampled_err = sampled.std(axis=0) / np.sqrt(len(sampled))
assert np.all(np.abs(sampled.mean(axis=0) - interacting_scc(0.8))
              < 5 * sampled_err)

# size effect: neighbours pushed along the bond by a*delta
unit = sep / np.where(dist > 0, dist, 1)[..., None] * bond[..., None]
push = np.einsum('ck,jkx->cjx', dev, unit)


def size_effect(a):
    moved = np.exp(-1j * np.einsum('cjx,qx->cjq', sites + a * push, qs))
    conc = np.einsum('cj,cjq->cq', dev, moved)
    number = moved.sum(axis=1)
    return (weight @ np.abs(conc) ** 2 / n,
            weight @ (number.conj() * conc).real / n)


h = 1e-5
plus, minus = size_effect(h), size_effect(-h)
slope_cc = (plus[0] - minus[0]) / (2 * h)
slope_nc = (plus[1] - minus[1]) / (2 * h)
nc_formula = -s / n * np.einsum('ijq,ijq->q', unit @ qs.T, np.sin(sep @ qs.T))
assert np.max(np.abs(slope_cc)) < 1e-4
assert np.allclose(slope_nc, nc_formula, atol=1e-4)
assert np.max(np.abs(slope_nc)) > 0.05

# vibration whose amplitude depends on the species (two-point displacements)
m = 5
states = np.array(list(itertools.product(range(4), repeat=m)))
is_a = states // 2
amp_b, amp_a = 0.03, 0.12
shift = np.where(is_a == 1, amp_a, amp_b) * np.where(states % 2 == 1, 1, -1)
w_vib = np.prod(np.where(is_a == 1, c / 2, (1 - c) / 2), axis=1)
vib_phase = np.exp(-1j * ((sites[:m] @ qs.T)[None]
                          + shift[:, :, None] * qs[:, 0]))
vib_scc = w_vib @ np.abs(np.einsum('cj,cjq->cq', is_a - c, vib_phase))**2 / m
S_m = np.abs(ph[:m].sum(axis=0)) ** 2 / m
dW = np.cos(qs[:, 0] * amp_a) - np.cos(qs[:, 0] * amp_b)
assert np.allclose(vib_scc, s + s**2 * dW**2 * (S_m - 1), atol=1e-12)

# ---------- worked example: periodic disordered cation network ----------
N, density, d_min, cutoff = 480, 30.0, 0.30, 0.40      # nm^-3, nm, nm
L = (N / density) ** (1 / 3)
pos = rng.random((N, 3)) * L
target = 0.305
for _ in range(5000):
    pos %= L
    pos[pos >= L] = 0.0
    pairs = cKDTree(pos, boxsize=L).query_pairs(target, output_type='ndarray')
    if len(pairs) == 0:
        break
    vec = pos[pairs[:, 0]] - pos[pairs[:, 1]]
    vec -= L * np.round(vec / L)
    length = np.linalg.norm(vec, axis=1)
    if length.min() >= d_min:
        break
    step = 0.5 * (target - length)[:, None] * vec / length[:, None]
    np.add.at(pos, pairs[:, 0], step)
    np.add.at(pos, pairs[:, 1], -step)
sep = pos[:, None] - pos[None]
sep -= L * np.round(sep / L)
dist = np.linalg.norm(sep, axis=2)
closest = dist[np.triu_indices(N, 1)].min()
assert closest >= d_min - 1e-9
bond = ((dist < cutoff) & (dist > 0)).astype(float)
coordination = bond.sum(axis=1)
neigh = [np.flatnonzero(row) for row in bond]

# wavevectors allowed by the periodic box, one of each +q, -q pair
grid = np.array(list(itertools.product(range(-16, 17), repeat=3)))
half = grid[grid @ np.array([33 * 33, 33, 1]) > 0]
q_all = 2 * np.pi / L * half
q_abs = np.linalg.norm(q_all, axis=1)
edges = np.arange(10.0, 30.5, 1.0)
shell_S = []
for lo in edges[:-1]:
    sel = q_all[(q_abs >= lo) & (q_abs < lo + 1)]
    shell_S.append(np.mean(np.abs(np.exp(-1j * pos @ sel.T).sum(axis=0))**2)/N)
q_peak = edges[int(np.argmax(shell_S))] + 0.5
limits = {'low': (0.0, 4.4), 'peak': (q_peak - 0.5, q_peak + 0.5),
          'high': (1.5 * q_peak - 0.5, 1.5 * q_peak + 0.5)}
bands = {}
for name, (lo, hi) in limits.items():
    found = np.flatnonzero((q_abs >= lo) & (q_abs < hi))
    if len(found) > 40:
        found = rng.choice(found, 40, replace=False)
    bands[name] = q_all[found]
phase = {b: np.exp(-1j * pos @ q.T) for b, q in bands.items()}
S_band = {b: np.mean(np.abs(p.sum(axis=0)) ** 2) / N for b, p in phase.items()}


def band_mean(delta, name):
    """Mean and standard error over replicas of the band-averaged S_cc."""
    per_replica = intensity(delta.T, phase[name]).mean(axis=1)
    return per_replica.mean(), per_replica.std() / np.sqrt(len(per_replica))


replicas = 1000
random_delta = (rng.random((N, replicas)) < c) - c
T_freeze, w_meV = 600.0, 10.0
kT_meV = 1000 * k_boltzmann * T_freeze / e_charge
order_delta = heat_bath(neigh, w_meV / kT_meV, replicas, 40)
cluster_delta = heat_bath(neigh, -w_meV / kT_meV, replicas, 40)
x_order = order_delta.mean() + c
x_cluster = cluster_delta.mean() + c
order_delta = order_delta - order_delta.mean()
cluster_delta = cluster_delta - cluster_delta.mean()

# assumed size effect and site preference
a_push = 0.010                                        # nm
unit = sep / np.where(dist > 0, dist, 1)[..., None] * bond[..., None]
few = random_delta[:, :400]
U = np.array([a_push * unit[:, :, x] @ few for x in range(3)])
rms_push = np.sqrt(np.mean(np.sum(U ** 2, axis=0)))
preference = np.where(coordination > np.median(coordination), 0.1, -0.1)
preference = preference - preference.mean()
p_net = c + preference


def size_shift(name):
    cc, nc = np.zeros(few.shape[1]), np.zeros(few.shape[1])
    for q in bands[name]:
        base = np.exp(-1j * pos @ q)[:, None]
        moved = base * np.exp(-1j * np.tensordot(q, U, axes=1))
        C1, C0 = (few * moved).sum(axis=0), (few * base).sum(axis=0)
        N1, N0 = moved.sum(axis=0), base.sum()
        cc += (np.abs(C1) ** 2 - np.abs(C0) ** 2) / N
        nc += (N1.conj() * C1 - np.conj(N0) * C0).real / N
    cc, nc = cc / len(bands[name]), nc / len(bands[name])
    root = np.sqrt(len(cc))
    return cc.mean(), cc.std() / root, nc.mean(), nc.std() / root


print(f"In fraction c = {c:.2f}; c(1-c) = {s:.4f}")
print(f"enumeration, 10 sites: max |S_cc - c(1-c)| = {max_error:.1e}")
print(f"Bragg vector, 8-site crystal, ensemble c: S_cc = {bragg_ensemble:.4f}")
print(f"Bragg vector, sample's own c: S_cc = {abs(bragg_own):.4f}")
print(f"sites N = {N}; density = {density:.0f} nm^-3; box L = {L:.3f} nm")
print(f"closest pair = {closest:.3f} nm; neighbour cutoff = {cutoff:.2f} nm")
print(f"mean coordination = {coordination.mean():.2f}")
print(f"S(q) peak shell centre = {q_peak:.1f} nm^-1")
print(f"freeze-in T = {T_freeze:.0f} K; kT = {kT_meV:.1f} meV")
print(f"assumed pair energy |w| = {w_meV:.0f} meV")
print(f"mean In fraction: w>0 {x_order:.4f}; w<0 {x_cluster:.4f}")
print(f"assumed push a = {a_push:.3f} nm; rms shift = {rms_push:.4f} nm")
print(f"assumed site preference, rms = {preference.std():.3f}")
for name in bands:
    mags = np.linalg.norm(bands[name], axis=1)
    r, r_err = band_mean(random_delta, name)
    o, o_err = band_mean(order_delta, name)
    cl, cl_err = band_mean(cluster_delta, name)
    assert abs(r - s) < 5 * r_err
    if name == 'low':
        assert o < s - 5 * o_err and cl > s + 5 * cl_err
    P = phase[name]
    g = np.mean(np.sum(P.conj() * (bond @ P), axis=0).real) / N
    first = s * (1 - w_meV / kT_meV * s * g)
    w_ten = 0.1 * kT_meV / (s * abs(g))
    dcc, dcc_err, nc, nc_err = size_shift(name)
    pref = (np.mean(p_net * (1 - p_net))
            + np.mean(np.abs(preference @ P) ** 2) / N)
    print(f"[{name}] q = {mags.min():.2f}-{mags.max():.2f} nm^-1, "
          f"{len(mags)} vectors; S(q) = {S_band[name]:.3f}")
    print(f"  S_cc random = {r:.4f} +- {r_err:.4f}")
    print(f"  S_cc w>0 = {o:.4f} +- {o_err:.4f}; first order {first:.4f}")
    print(f"  S_cc w<0 = {cl:.4f} +- {cl_err:.4f}")
    print(f"  g(q) = {g:.3f}; |w| for 10% change (1st order) = {w_ten:.1f} meV")
    print(f"  size effect: S_cc shift = {dcc:+.4f} +- {dcc_err:.4f}")
    print(f"  size effect: S_NC = {nc:+.4f} +- {nc_err:.4f}")
    print(f"  S_cc with site preference = {pref:.4f}")

# scatter of one configuration, seen in the peak band
peak_values = intensity(random_delta.T, phase['peak'])
rel_seen = peak_values.std() / peak_values.mean()
S2 = np.mean(np.abs((phase['peak'] ** 2).sum(axis=0)) ** 2) / N
rel_formula = np.sqrt(1 + S2 / N + (1 - 6 * s) / (s * N))
assert abs(rel_seen - rel_formula) < 0.05   # sampling error of 40000 values
print("one configuration, five peak-band q: S_cc = "
      + ", ".join(f"{v:.3f}" for v in peak_values[0, :5]))
print(f"relative scatter: sampled {rel_seen:.3f}, formula {rel_formula:.3f}")

# vibration at the temperature of use, and a narrow probe through a film
rms_in, rms_ga = 0.010, 0.012                          # nm, per direction
W_in, W_ga = (np.exp(-(q_peak * v) ** 2 / 2) for v in (rms_in, rms_ga))
vib = s**2 * (W_in - W_ga) ** 2 * (S_band['peak'] - 1)
print(f"assumed rms vibration: In {rms_in:.3f}, Ga {rms_ga:.3f} nm")
print(f"vibration factors at peak: In {W_in:.4f}, Ga {W_ga:.4f}")
print(f"vibration shift of S_cc at peak = {vib:.1e}")
thickness, diameter = 40.0, 2.0                        # nm
N_probe = density * np.pi * diameter ** 2 / 4 * thickness
print(f"film {thickness:.0f} nm, probe {diameter:.0f} nm: "
      f"{N_probe:.0f} cations")
print(f"own-c correction S(q)/N at peak: box {100*S_band['peak']/N:.3f} %, "
      f"probe {100*S_band['peak']/N_probe:.3f} %")
print(f"independent q values for 5 % precision = {1 / 0.05**2:.0f}")
print("ALL CHECKS PASSED")
```

It prints:

```
In fraction c = 0.60; c(1-c) = 0.2400
enumeration, 10 sites: max |S_cc - c(1-c)| = 2.8e-16
Bragg vector, 8-site crystal, ensemble c: S_cc = 0.2400
Bragg vector, sample's own c: S_cc = 0.0000
sites N = 480; density = 30 nm^-3; box L = 2.520 nm
closest pair = 0.300 nm; neighbour cutoff = 0.40 nm
mean coordination = 7.90
S(q) peak shell centre = 25.5 nm^-1
freeze-in T = 600 K; kT = 51.7 meV
assumed pair energy |w| = 10 meV
mean In fraction: w>0 0.5988; w<0 0.5975
assumed push a = 0.010 nm; rms shift = 0.0138 nm
assumed site preference, rms = 0.096
[low] q = 2.49-4.32 nm^-1, 13 vectors; S(q) = 0.299
  S_cc random = 0.2378 +- 0.0020
  S_cc w>0 = 0.1872 +- 0.0016; first order 0.1712
  S_cc w<0 = 0.3343 +- 0.0028
  g(q) = 6.175; |w| for 10% change (1st order) = 3.5 meV
  size effect: S_cc shift = -0.0000 +- 0.0001
  size effect: S_NC = -0.0228 +- 0.0003
  S_cc with site preference = 0.2764
[peak] q = 25.06-25.79 nm^-1, 40 vectors; S(q) = 1.951
  S_cc random = 0.2384 +- 0.0012
  S_cc w>0 = 0.2326 +- 0.0012; first order 0.2324
  S_cc w<0 = 0.2496 +- 0.0012
  g(q) = 0.680; |w| for 10% change (1st order) = 31.7 meV
  size effect: S_cc shift = -0.0024 +- 0.0005
  size effect: S_NC = -0.0165 +- 0.0009
  S_cc with site preference = 0.2419
[high] q = 37.82-38.71 nm^-1, 40 vectors; S(q) = 0.917
  S_cc random = 0.2383 +- 0.0012
  S_cc w>0 = 0.2420 +- 0.0012; first order 0.2415
  S_cc w<0 = 0.2385 +- 0.0012
  g(q) = -0.132; |w| for 10% change (1st order) = 163.4 meV
  size effect: S_cc shift = +0.0006 +- 0.0008
  size effect: S_NC = +0.0253 +- 0.0011
  S_cc with site preference = 0.2386
one configuration, five peak-band q: S_cc = 0.156, 0.145, 0.057, 0.103, 0.396
relative scatter: sampled 1.003, formula 0.999
assumed rms vibration: In 0.010, Ga 0.012 nm
vibration factors at peak: In 0.9680, Ga 0.9543
vibration shift of S_cc at peak = 1.0e-05
film 40 nm, probe 2 nm: 3770 cations
own-c correction S(q)/N at peak: box 0.406 %, probe 0.052 %
independent q values for 5 % precision = 400
ALL CHECKS PASSED
```
